# Why a spherical heater keeps its Fourier profile in a Guyer-Krumhansl medium: a numerical check

```python
"""Result under test: outside a steady spherical heater in an infinite
Guyer-Krumhansl (GK) medium, T(r) = T0 + Q/(4 pi kappa r), as in Fourier's law.
GK law: q = -kappa grad T + ell^2 [vector Laplacian q + b grad div q].
q: heat flux, kappa: conductivity, ell: nonlocal length, b: number,
Q: heater power, R: heater radius, T0: far temperature.
Size effects come from the heater surface (or from inside a volume source).
Surface model: black heater in a gray medium with mean free path mfp,
eps = mfp/R, theta = heater rise divided by the Fourier rise Q/(4 pi kappa R).
Random flights with isotropic scattering give theta without the GK law.
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad, dblquad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

rng = np.random.default_rng(12345)

# ---- Example inputs (SI) ----
kappa = 100.0
mfp = 100e-9
R = 500e-9
Q = 1e-3
T0 = 300.0
Z_extra = 5e-9          # rough additional interface resistance, m^2 K/W
eps = mfp / R

# ---- Vector Laplacian of a radial power-law flux, in Cartesian form ----
x, y, z = sp.symbols("x y z", positive=True)
n = sp.symbols("n", real=True)
r2 = x**2 + y**2 + z**2
point = {x: 1, y: 2, z: 2}
qx = x * r2**(-(n + 1) / 2)
lap_qx = sum(sp.diff(qx, c, 2) for c in (x, y, z))
factor = sp.simplify((lap_qx * r2 / qx).subs(point))
powers = sorted(sp.solve(sp.expand(factor), n))
assert powers == [-1, 2]
inverse_square = x * r2**sp.Rational(-3, 2)
assert sp.simplify(sum(sp.diff(inverse_square, c, 2) for c in (x, y, z))) == 0
scalar_lap = sum(sp.diff(1 / r2, c, 2) for c in (x, y, z))
scalar_factor = sp.simplify(scalar_lap * r2**2)
assert scalar_factor == 2

# ---- Gray medium: nonlocal length and grad-div coefficient ----
k = 0.05                # wave number times mean free path
transverse = quad(lambda m: 0.75 * (1 - m*m) / (1 + k*k*m*m), -1, 1,
                  epsabs=1e-13)[0]
ell2_ratio = (1 - transverse) / k**2
assert abs(ell2_ratio - 1 / 5) < 1e-3
avg = quad(lambda m: 0.5 / (1 + k*k*m*m), -1, 1, epsabs=1e-13)[0]
source_ratio = (k*k / 3 * avg / (1 - avg) - 1) / k**2
assert abs(source_ratio - (1 + 1 / 3) / 5) < 1e-3
ell = mfp / np.sqrt(5)

# ---- Contrast: no-slip channel, finite differences against closed form ----
half = R
N = 2001
grid = np.linspace(-half, half, N)
a = (ell / (grid[1] - grid[0]))**2
band = np.zeros((3, N - 2))
band[0, 1:] = -a
band[1] = 1 + 2 * a
band[2, :-1] = -a
flux = np.zeros(N)
flux[1:-1] = solve_banded((1, 1), band, np.ones(N - 2))
channel_fd = np.sum((flux[1:] + flux[:-1]) / 2) / (N - 1)
channel_formula = 1 - np.tanh(half / ell) / (half / ell)
assert abs(channel_fd - channel_formula) < 1e-4

# ---- Volume source s = (1-r^2)^2 inside r < 1 (lengths in units of R) ----
nodes, weights = np.polynomial.legendre.leggauss(8)


def source(r):
    return (1 - r*r)**2 if r < 1 else 0.0


def radial_flux(r):
    top = min(r, 1.0)
    s = top * (nodes + 1) / 2
    return top / 2 * np.sum(weights * s**2 * (1 - s*s)**2) / r**2


def axis_component(px, pz):
    r = np.hypot(px, pz)
    return radial_flux(r) * pz / r


def gk_correction(r, b, h=1e-3):
    """Vector Laplacian + b grad div q on the polar axis, by differences."""
    centre = axis_component(0, r)
    lap = (axis_component(0, r + h) + axis_component(0, r - h)
           + 4 * axis_component(h, r) - 6 * centre) / h**2

    def div(rr):
        return ((rr + h)**2 * radial_flux(rr + h)
                - (rr - h)**2 * radial_flux(rr - h)) / (2 * h * rr**2)
    return lap + b * (div(r + h) - div(r - h)) / (2 * h)


r_in = 0.3
gl_x, gl_w = np.polynomial.legendre.leggauss(20)
r_pts = r_in + (1 - r_in) * (gl_x + 1) / 2
for b in (1 / 3, 2.0):
    vals = np.array([gk_correction(r, b) for r in r_pts])
    excess = -(1 - r_in) / 2 * np.sum(gl_w * vals)
    assert abs(excess - (1 + b) * source(r_in)) < 1e-3
    assert abs(gk_correction(1.5, b)) < 1e-4
moment = quad(lambda r: r*r * source(r), 0, 1)[0]
s0 = Q / (4 * np.pi * R**3 * moment)
centre_fourier = s0 * R**2 / kappa * quad(lambda r: r * source(r), 0, 1)[0]
excess_gray = (1 + 1 / 3) * ell**2 * s0 / kappa
excess_usual = 3 * ell**2 * s0 / kappa


# ---- Heater surface: arrival from a 1/r field, then flux balance ----
def arrival(e):
    return dblquad(lambda m, t: 2 * m * np.exp(-t)
                   / np.sqrt(1 + 2*e*t*m + (e*t)**2),
                   0, 40, 0, 1, epsabs=1e-9, epsrel=1e-9)[0]


def theta_balance(e):
    return 4 * e / 3 + arrival(e)


def theta_series(e):
    return 1 + 2 * e / 3 + e**2 / 2


assert abs(theta_balance(0.05) - theta_series(0.05)) < 1.5 * 0.05**4


# ---- Random flights (lengths in units of R) ----
def flights(e, start, from_surface, count, r_out):
    """Captured fraction, and sum of 1/r beyond r_out per launched flight."""
    r = np.full(count, float(start))
    if from_surface:
        mu = np.sqrt(rng.random(count))
    else:
        mu = rng.uniform(-1, 1, count)
    captured, inverse = 0, 0.0
    while r.size:
        step = rng.exponential(e, r.size)
        p2 = r*r * (1 - mu*mu)
        reach = -r * mu - np.sqrt(np.maximum(1 - p2, 0))
        hit = (mu < 0) & (p2 < 1) & (step > reach)
        captured += int(hit.sum())
        r = np.sqrt(r*r + step*step + 2*r*step*mu)[~hit]
        outside = r > r_out
        inverse += float(np.sum(1 / r[outside]))
        r = r[~outside]
        mu = rng.uniform(-1, 1, r.size)
    return captured / count, inverse / count


def theta_flights(e, count, r_out):
    """Return from beyond r_out has probability (1/theta)/r."""
    captured, inverse = flights(e, 1, True, count, r_out)
    passed = 1 - captured
    escape = passed / (1 + 3 * inverse / (4 * e))
    error = np.sqrt(captured / (passed * count))
    return 4 * e / (3 * escape), error, escape


table = []
for radius, count, r_out in ((500e-9, 600000, 3), (100e-9, 300000, 8),
                             (20e-9, 300000, 40)):
    e = mfp / radius
    th, err, esc = theta_flights(e, count, r_out)
    bal = theta_balance(e)
    assert abs(th / bal - 1) < 0.04   # balance neglects the Knudsen layer
    table.append((radius, e, theta_series(e), bal, th, err * th, esc))
theta_mc = table[0][4]

layer = []
for start in (1.0, 1.2, 2.0):
    captured, inverse = flights(eps, start, False, 300000, 3)
    rise = captured + inverse / theta_mc
    layer.append((start, rise, rise * start * theta_mc))
assert abs(layer[2][2] - 1) < 0.01    # sampling error is a few per mille
assert layer[0][2] > 1.01             # the surface layer is real

# ---- Example results and neglected effects ----
rise_R = Q / (4 * np.pi * kappa * R)
q_R = Q / (4 * np.pi * R**2)
jump1 = 2 * mfp / (3 * kappa) * q_R
jump2 = mfp**2 / (2 * kappa * R) * q_R
heater = rise_R + jump1 + jump2
assert abs(heater / (rise_R * theta_mc) - 1) < 0.03
hot = brentq(lambda T: quad(lambda u: kappa * T0 / u, T0, T)[0]
             - kappa * rise_R, T0, T0 + 50)
kappa_shift = hot - T0 - rise_R
# The two-group balance keeps the 1/r field up to the surface and so misses
# most of the shift: the full kinetic solution, with energy-conserving
# scattering between the groups, gives about 0.13 K, half the kinetic jump.
groups = (0.2 * eps, 1.8 * eps)
theta_two = 4 * eps / 3 + np.mean([arrival(e) for e in groups])
spread_shift = (theta_two - theta_balance(eps)) * rise_R

print(f"Exponents n for which flux r^-n has zero vector Laplacian: {powers}")
print(f"Scalar Laplacian of 1/r^2, times r^4: {scalar_factor}")
print(f"Conductivity: {kappa:.0f} W/(m K)")
print(f"Mean free path: {mfp*1e9:.0f} nm")
print(f"Heater radius: {R*1e9:.0f} nm")
print(f"Heater power: {Q*1e3:.1f} mW")
print(f"Far temperature: {T0:.0f} K")
print(f"eps = mfp/R: {eps:.3f}")
print(f"Gray ell^2/mfp^2 from transverse response: {ell2_ratio:.4f}")
print(f"Gray (1+b)ell^2/mfp^2 from source response: {source_ratio:.4f}")
print(f"Nonlocal length ell: {ell*1e9:.1f} nm")
print(f"Channel half-width: {half*1e9:.0f} nm")
print(f"Channel mean flux / Fourier, differences: {channel_fd:.4f}")
print(f"Channel mean flux / Fourier, formula: {channel_formula:.4f}")
print(f"Surface heat flux: {q_R:.3e} W/m^2")
print(f"Medium rise at r=R: {rise_R:.3f} K")
print(f"Medium rise at r=2R: {rise_R/2:.3f} K")
print(f"Jump proportional to flux: {jump1:.3f} K")
print(f"Jump proportional to flux gradient: {jump2:.3f} K")
print(f"Heater rise, second-order surface law: {heater:.3f} K")
print(f"Heater rise, random flights: {rise_R*theta_mc:.3f} K")
print(f"Apparent conductivity: {kappa*rise_R/heater:.1f} W/(m K)")
for radius, e, ser, bal, th, err, esc in table:
    print(f"R={radius*1e9:.0f} nm: eps={e:.1f}, escape prob.={esc:.4f}")
    print(f"  theta: series {ser:.3f}, balance {bal:.3f}, "
          f"flights {th:.3f} +/- {err:.3f}")
for start, rise, ratio in layer:
    print(f"r/R={start:.1f}: rise/heater rise={rise:.4f}, "
          f"ratio to far 1/r law={ratio:.4f}")
print(f"Volume source peak: {s0:.3e} W/m^3")
print(f"Volume source, Fourier centre rise: {centre_fourier:.3f} K")
print(f"GK centre excess, b=1/3: {excess_gray:.3f} K")
print(f"GK centre excess, b=2, same ell: {excess_usual:.3f} K")
print(f"Neglected: kappa ~ 1/T adds at r=R: {kappa_shift:.4f} K")
print(f"Rough extra interface resistance: {Z_extra*1e9:.1f} m^2 K/GW")
print(f"Neglected: extra interface jump: {Z_extra*q_R:.3f} K")
print(f"Two-group mean free paths: {groups[0]*R*1e9:.0f} and "
      f"{groups[1]*R*1e9:.0f} nm")
print(f"Mean-free-path spread, flux balance only (a large underestimate): {spread_shift:.4f} K")
print("OK")
```

Running it gives:

```
Exponents n for which flux r^-n has zero vector Laplacian: [-1, 2]
Scalar Laplacian of 1/r^2, times r^4: 2
Conductivity: 100 W/(m K)
Mean free path: 100 nm
Heater radius: 500 nm
Heater power: 1.0 mW
Far temperature: 300 K
eps = mfp/R: 0.200
Gray ell^2/mfp^2 from transverse response: 0.1998
Gray (1+b)ell^2/mfp^2 from source response: 0.2665
Nonlocal length ell: 44.7 nm
Channel half-width: 500 nm
Channel mean flux / Fourier, differences: 0.9106
Channel mean flux / Fourier, formula: 0.9106
Surface heat flux: 3.183e+08 W/m^2
Medium rise at r=R: 1.592 K
Medium rise at r=2R: 0.796 K
Jump proportional to flux: 0.212 K
Jump proportional to flux gradient: 0.032 K
Heater rise, second-order surface law: 1.836 K
Heater rise, random flights: 1.846 K
Apparent conductivity: 86.7 W/(m K)
R=500 nm: eps=0.2, escape prob.=0.2299
  theta: series 1.153, balance 1.152, flights 1.160 +/- 0.002
R=100 nm: eps=1.0, escape prob.=0.6524
  theta: series 2.167, balance 1.972, flights 2.044 +/- 0.002
R=20 nm: eps=5.0, escape prob.=0.9249
  theta: series 16.833, balance 6.987, flights 7.208 +/- 0.004
r/R=1.0: rise/heater rise=0.8940, ratio to far 1/r law=1.0369
r/R=1.2: rise/heater rise=0.7188, ratio to far 1/r law=1.0004
r/R=2.0: rise/heater rise=0.4299, ratio to far 1/r law=0.9972
Volume source peak: 8.356e+15 W/m^3
Volume source, Fourier centre rise: 3.482 K
GK centre excess, b=1/3: 0.223 K
GK centre excess, b=2, same ell: 0.501 K
Neglected: kappa ~ 1/T adds at r=R: 0.0042 K
Rough extra interface resistance: 5.0 m^2 K/GW
Neglected: extra interface jump: 1.592 K
Two-group mean free paths: 20 and 180 nm
Mean-free-path spread, flux balance only (a large underestimate): 0.0151 K
OK
```
